# Source depletion and its share of a 5 nm silicon tunnelling path: a program that tests the result

```python
# Result under test: a silicon source with N = 1e20 cm^-3 and 0.5 V bending has
# depletion width W = sqrt(2 eps psi_s/(q N)); W is about half of a 5 nm
# valence-to-conduction path, and less for electrons below the valence edge.
# psi: band bending (V); k = q N/eps (V/nm^2); lam: channel scale length (nm);
# V: final channel bending (V); start: electron depth below valence edge (eV).
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, zeta

T, EPS_R, GAP, PSI, PATH = 300.0, 11.7, 1.12, 0.5, 5.0
DOPING, MASS, HOLE_DOS_MASS = 1e20, 0.2, 1.0
eps = EPS_R * c.epsilon_0
vt = c.k * T / c.e


def curvature(doping):
    return c.e * doping * 1e6 / eps * 1e-18


k = curvature(DOPING)
W = np.sqrt(2 * PSI / k)
field = k * W

# Sum the potential steps of thin charged sheets until the bending is reached.
ds = 1e-4
sheet_positions = (np.arange(60000) + 0.5) * ds
potential = np.cumsum(k * sheet_positions * ds)
W_sheets = (np.searchsorted(potential, PSI) + 1) * ds
assert abs(W_sheets - W) < 3 * ds

# Channel profile that makes the path from the neutral valence edge 5 nm long.
lam = brentq(lambda z: field * z * (1 - np.exp(-(PATH - W) / z))
             - (GAP - PSI), 0.5, 50)
V = PSI + field * lam


def sections(doping, start=0.0, gap=GAP):
    kk = curvature(doping)
    a = kk * lam**2
    psi_j = V**2 / (V + a + np.sqrt(a**2 + 2 * a * V))
    source = np.sqrt(2 * psi_j / kk) - np.sqrt(2 * start / kk)
    channel = lam * np.log((V - psi_j) / (V - start - gap))
    return source, channel, psi_j


# Shooting solution of the whole junction at a different doping.
test_doping = 2e20
kt = curvature(test_doping)


def channel_ode(y, state):
    return [state[1], (state[0] - V) / lam**2]


def far_error(width):
    sol = solve_ivp(channel_ode, (0, 6 * lam), [kt * width**2 / 2, kt * width],
                    rtol=1e-9, atol=1e-11)
    return sol.y[0, -1] - V


W_shot = brentq(far_error, 0.2, 4.0)


def reaches_gap(y, state):
    return state[0] - GAP


shot = solve_ivp(channel_ode, (0, 6 * lam), [kt * W_shot**2 / 2, kt * W_shot],
                 events=reaches_gap, rtol=1e-9, atol=1e-11)
L_shot = W_shot + shot.t_events[0][0]
src_t, ch_t, _ = sections(test_doping)
assert abs(W_shot - src_t) < 1e-3 and abs(L_shot - src_t - ch_t) < 2e-3


def exponent(doping, start=0.0, mass=MASS, two_band=False):
    """Source and channel parts of 2 * integral of kappa dx (midpoint rule)."""
    kk = curvature(doping)
    source, channel, psi_j = sections(doping, start)
    frac = (np.arange(40000) + 0.5) / 40000
    s = np.sqrt(2 * start / kk) + source * frac
    drops = (kk * s**2 / 2 - start,
             V - (V - psi_j) * np.exp(-channel * frac / lam) - start)
    parts = []
    for drop, length in zip(drops, (source, channel)):
        if two_band:
            barrier = drop * (GAP - drop) / GAP
        else:
            barrier = np.minimum(drop, GAP - drop)
        barrier = np.clip(barrier, 0, None)
        kappa = np.sqrt(2 * mass * c.m_e * c.e * barrier) / c.hbar * 1e-9
        parts.append(2 * length * kappa.mean())
    return np.array(parts)


S = exponent(DOPING)
S_source_formula = W * 1e-9 * np.sqrt(2 * MASS * c.m_e * c.e * PSI) / c.hbar
assert abs(S[0] / S_source_formula - 1) < 1e-5

# Shortest path: compare direct minimisation with equality of the end fields.
best = minimize_scalar(lambda d: sum(sections(DOPING, d)[:2]),
                       bounds=(1e-4, 0.9 * min(PSI, V - GAP)),
                       method="bounded", options={"xatol": 1e-9})
d_equal = brentq(lambda d: np.sqrt(2 * k * d) - (V - GAP - d) / lam,
                 1e-9, V - GAP)
assert abs(best.x - d_equal) < 1e-5

# Fermi-Dirac integrals, normalised to exp(eta) for a dilute gas.
t_grid = np.linspace(0, 9, 601)
dt = t_grid[1] - t_grid[0]


def fermi(order, eta):
    occupied = 1 / (1 + np.exp(t_grid**2 - eta))
    return 2 * dt * np.sum(t_grid**(2 * order + 1) * occupied) / gamma(order + 1)


assert abs(fermi(0.5, 0.0) - (1 - 2**-0.5) * zeta(1.5)) < 1e-9
Nv = 2 * (HOLE_DOS_MASS * c.m_e * c.k * T / (2 * np.pi * c.hbar**2))**1.5 * 1e-6
eta0 = brentq(lambda e: fermi(0.5, e) - DOPING / Nv, -5, 20)
d_fermi = eta0 * vt
f_half, f_three = fermi(0.5, eta0), fermi(1.5, eta0)
pressure_volt = vt * f_three / f_half
W_charge = np.sqrt(2 * (PSI - pressure_volt) / k)

# Full Poisson equation with mobile holes, from the neutral source inward.


def hole_ode(x, state):
    return [state[1], k * (1 - fermi(0.5, eta0 - state[0] / vt) / f_half)]


def at_fermi(x, state):
    return state[0] - d_fermi


def at_junction(x, state):
    return state[0] - PSI


at_junction.terminal = True
slope = (fermi(0.5, eta0 + 1e-3) - fermi(0.5, eta0 - 1e-3)) / 2e-3
screening = np.sqrt(vt * f_half / (slope * k))
full = solve_ivp(hole_ode, (0, 60), [1e-6, 1e-6 / screening],
                 events=[at_fermi, at_junction], rtol=1e-8, atol=1e-12)
field_full = full.y_events[1][0][1]
assert abs(field_full / k / W_charge - 1) < 1e-4
source_full = full.t_events[1][0] - full.t_events[0][0]


def inverse_field(psi):
    lost = vt * (f_three - fermi(1.5, eta0 - psi / vt)) / f_half
    return 1 / np.sqrt(2 * k * (psi - lost))


assert abs(quad(inverse_field, d_fermi, PSI)[0] - source_full) < 1e-3

# Sizes of neglected effects.
GRADE = 1.0


def graded_bending(width):
    return quad(lambda s: k * s * (1 - np.exp(-s / GRADE)), 0, width)[0]


W_graded = brentq(lambda w: graded_bending(w) - PSI, 0.5, 10)
AREA = 100.0
count = DOPING * 1e-21 * W * AREA
OXIDE, OXIDE_EPS, M_E_CONF, M_H_CONF = 1.0, 3.9, 0.9, 0.3
body = 2 * OXIDE_EPS * lam**2 / (EPS_R * OXIDE)
confinement = (c.hbar * np.pi / (body * 1e-9))**2 / (2 * c.m_e * c.e) \
    * (1 / M_E_CONF + 1 / M_H_CONF)

IDEAL = 1e30
L_ideal = lam * np.log(V / (V - GAP))
assert abs(sum(sections(IDEAL)[:2]) - L_ideal) < 1e-6
S_ideal = exponent(IDEAL).sum()
S2 = exponent(DOPING, two_band=True)
S2_ideal = exponent(IDEAL, two_band=True).sum()

print(f"Inputs: T {T:.0f} K, eps_r {EPS_R}, gap {GAP} eV, bending {PSI} V")
print(f"Inputs: doping {DOPING:.0e} cm^-3, path {PATH} nm, mass {MASS} m0")
print(f"Curvature q N/eps: {k:.4f} V/nm^2")
print(f"Depletion width W: {W:.3f} nm; sheet sum {W_sheets:.3f} nm")
print(f"Junction field: {10*field:.2f} MV/cm")
print(f"Mean field over whole path: {10*GAP/PATH:.2f} MV/cm")
print(f"Share of 5 nm total path: {100*W/PATH:.1f} %")
print(f"Share if 5 nm is channel part only: {100*W/(PATH+W):.1f} %")
print(f"Channel part {PATH-W:.3f} nm, bending there {GAP-PSI:.2f} V")
print(f"Channel scale length {lam:.3f} nm, final bending V {V:.3f} V")
print(f"Energy window V - gap: {V-GAP:.3f} eV")
print(f"Valence density of states {Nv:.3e} cm^-3 (mass {HOLE_DOS_MASS} m0)")
print(f"Fermi level below valence edge: {1000*d_fermi:.1f} meV")
for name, d in (("valence edge", 0.0), ("shortest path", best.x),
                ("Fermi level", d_fermi)):
    a, b, _ = sections(DOPING, d)
    e = exponent(DOPING, d)
    print(f"Start at {name}: depth {1000*d:.1f} meV, source {a:.3f} nm, "
          f"total {a+b:.3f} nm")
    print(f"   length share {100*a/(a+b):.1f} %, exponent {e.sum():.2f}, "
          f"exponent share {100*e[0]/e.sum():.1f} %")
print("Doping scan at fixed V and scale length, start at valence edge:")
for n in (5e19, 1e20, 2e20):
    a, b, p = sections(n)
    print(f"   {n:.0e} cm^-3: bending {p:.3f} V, W {a:.3f} nm, "
          f"path {a+b:.3f} nm, exponent {exponent(n).sum():.2f}")
print(f"   no source depletion: path {L_ideal:.3f} nm, exponent {S_ideal:.2f}")
print(f"Length penalty of depletion, start at valence edge: {PATH-L_ideal:.3f} nm")
print(f"Exponential penalty factor, start at valence edge: {np.exp(S.sum()-S_ideal):.1f}")
print(f"Source exponent: integral {S[0]:.3f}, formula {S_source_formula:.3f}")
print(f"Two-band form: exponent {S2.sum():.2f}, source share "
      f"{100*S2[0]/S2.sum():.1f} %, penalty {np.exp(S2.sum()-S2_ideal):.1f}")
print(f"Mass 0.3 m0: exponent {exponent(DOPING, mass=0.3).sum():.2f}")
print(f"Hole pressure/(q N): {1000*pressure_volt:.1f} mV")
print(f"Charge width with hole tail: {W_charge:.3f} nm")
print(f"Screening length in neutral source: {screening:.3f} nm")
print(f"Source part from Fermi level, full Poisson: {source_full:.3f} nm")
print(f"W with doping graded over {GRADE} nm: {W_graded:.3f} nm")
print(f"Edge of cube holding one dopant on average: {(DOPING*1e-21)**(-1/3):.2f} nm")
print(f"Dopants in W x {AREA:.0f} nm^2: {count:.1f}, "
      f"random spread {100/np.sqrt(count):.0f} %")
for shift in (-0.1, 0.1):
    print(f"Path with gap changed by {shift:+.1f} eV: "
          f"{sum(sections(DOPING, 0.0, GAP+shift)[:2]):.3f} nm")
print(f"Double-gate body, neglecting potential variation across it, for {OXIDE} nm oxide (eps_r {OXIDE_EPS}): {body:.2f} nm")
print(f"Confinement widening of gap at that thickness (masses {M_E_CONF}, {M_H_CONF} m0): "
      f"{confinement:.3f} eV")
print(f"Gate term V/lam^2 if gate overlaps source: {V/lam**2:.3f} V/nm^2")
print("done: every assertion held")
```

It prints:

```
Inputs: T 300 K, eps_r 11.7, gap 1.12 eV, bending 0.5 V
Inputs: doping 1e+20 cm^-3, path 5.0 nm, mass 0.2 m0
Curvature q N/eps: 0.1547 V/nm^2
Depletion width W: 2.543 nm; sheet sum 2.543 nm
Junction field: 3.93 MV/cm
Mean field over whole path: 2.24 MV/cm
Share of 5 nm total path: 50.9 %
Share if 5 nm is channel part only: 33.7 %
Channel part 2.457 nm, bending there 0.62 V
Channel scale length 2.548 nm, final bending V 1.502 V
Energy window V - gap: 0.382 eV
Valence density of states 2.509e+19 cm^-3 (mass 1.0 m0)
Fermi level below valence edge: 70.3 meV
Start at valence edge: depth 0.0 meV, source 2.543 nm, total 5.000 nm
   length share 50.9 %, exponent 9.41, exponent share 43.8 %
Start at shortest path: depth 53.7 meV, source 1.710 nm, total 4.553 nm
   length share 37.6 %, exponent 9.30, exponent share 33.4 %
Start at Fermi level: depth 70.3 meV, source 1.589 nm, total 4.565 nm
   length share 34.8 %, exponent 9.37, exponent share 30.6 %
Doping scan at fixed V and scale length, start at valence edge:
   5e+19 cm^-3: bending 0.677 V, W 4.185 nm, path 6.146 nm, exponent 11.43
   1e+20 cm^-3: bending 0.500 V, W 2.543 nm, path 5.000 nm, exponent 9.41
   2e+20 cm^-3: bending 0.338 V, W 1.477 nm, path 4.317 nm, exponent 8.40
   no source depletion: path 3.489 nm, exponent 7.61
Length penalty of depletion, start at valence edge: 1.511 nm
Exponential penalty factor, start at valence edge: 6.1
Source exponent: integral 4.120, formula 4.120
Two-band form: exponent 8.05, source share 44.9 %, penalty 5.3
Mass 0.3 m0: exponent 11.53
Hole pressure/(q N): 42.9 mV
Charge width with hole tail: 2.431 nm
Screening length in neutral source: 0.617 nm
Source part from Fermi level, full Poisson: 1.821 nm
W with doping graded over 1.0 nm: 2.831 nm
Edge of cube holding one dopant on average: 2.15 nm
Dopants in W x 100 nm^2: 25.4, random spread 20 %
Path with gap changed by -0.1 eV: 4.407 nm
Path with gap changed by +0.1 eV: 5.774 nm
Double-gate body, neglecting potential variation across it, for 1.0 nm oxide (eps_r 3.9): 4.33 nm
Confinement widening of gap at that thickness (masses 0.9, 0.3 m0): 0.089 eV
Gate term V/lam^2 if gate overlaps source: 0.231 V/nm^2
done: every assertion held
```
